Working notes: full foldover of the six-factor, eight-run tungsten CVD screen

Result. I take a two-level design of resolution III and add every run again with all signs reversed. In the doubled design each main-effect column is orthogonal to each two-factor interaction column. If I estimate the effects in each half with that half's own signs, the half-sum of the two estimates holds the odd-order contributions (main effects, three-factor interactions and so on), and the half-difference holds the even-order ones.

Factors and conventions

A is wafer temperature, B chamber pressure, C WF₆ flow, D H₂ flow, E argon flow and F the gap between showerhead and wafer. Each is coded −1 (low) or +1 (high). The response y is film thickness after a fixed deposition time.

For a set S of factors, x_S is the product of their coded settings and |S| is the number of factors in it, its order. Any response on two-level settings can be written

y(x) = μ + ½ Σ_S E_S x_S, with S running over the non-empty sets.

E_S is the effect of S. For a single factor it is the mean change of y from low to high, averaged over all settings of the others.

The first half has N runs x_r, and the mirror half has the runs −x_r. My estimates for factor j are

e_j = (2/N) Σ_r x_rj y(x_r)
e′_j = (2/N) Σ_r (−x_rj) y(−x_r)

and I combine them as

H_j = (e_j + e′_j)/2, the half-sum
G_j = (e_j − e′_j)/2, the half-difference.

Resolution III means here that the main-effect columns are balanced and mutually orthogonal, while at least one of them is not orthogonal to some two-factor interaction column.

For the screen, N = 8. A, B and C run through all eight combinations, and D = AB, E = AC, F = BC.

Derivation 1: pair each run with its mirror image

Orthogonality comes first. Take a main-effect column j and an interaction column kl. Run r contributes x_rj x_rk x_rl to their inner product. Its mirror run contributes (−x_rj)(−x_rk)(−x_rl) = −x_rj x_rk x_rl. Each pair sums to zero, so the inner product over all 2N runs is zero. This covers k = j as well, because the three sign changes are the same.

Next, the estimates. I split the response into parts that are even and odd under reversal of all signs:

y_even(x) = [y(x) + y(−x)]/2
y_odd(x) = [y(x) − y(−x)]/2

Putting the definitions of e_j and e′_j into the half-sum gives

H_j = (1/N) Σ_r x_rj [y(x_r) − y(−x_r)] = (2/N) Σ_r x_rj y_odd(x_r).

The half-difference gives

G_j = (1/N) Σ_r x_rj [y(x_r) + y(−x_r)] = (2/N) Σ_r x_rj y_even(x_r).

Reversal multiplies x_S by (−1)^|S|. Hence y_odd holds the terms of odd order, and y_even holds μ and the terms of even order. With a_jS = (1/N) Σ_r x_rj x_rS, taken over the first half,

H_j = Σ_(|S| odd) a_jS E_S
G_j = Σ_(|S| even) a_jS E_S

The constant μ has dropped out of G_j because column j is balanced. Since the main-effect columns are mutually orthogonal, the single-factor terms in H_j reduce to E_j:

H_j = E_j + Σ_(|S| = 3, 5, …) a_jS E_S.

No two-factor interaction is left in H_j. This completes the first derivation.

Derivation 2: follow the defining words

Now I use the generators of the screen and average over all 64 settings of six factors. Write ⟨…⟩ for that average. Then ⟨x_S x_T⟩ is 1 if S = T and 0 otherwise.

The condition D = AB is the same as ABD = +1, so (1 + ABD)/2 is 1 where it holds and 0 elsewhere. The indicator of the first half is therefore

f = (1 + ABD)(1 + ACE)(1 + BCF)/8.

Multiplying out and replacing squares by 1,

f = (1 + ABD + ACE + BCF + DEF + BCDE + ACDF + ABEF)/8.

In the mirror half D, A and B have all changed sign, so D = −AB. Likewise E = −AC and F = −BC. Its indicator is

f′ = (1 − ABD)(1 − ACE)(1 − BCF)/8
f′ = (1 − ABD − ACE − BCF − DEF + BCDE + ACDF + ABEF)/8.

The words of odd length have changed sign and those of even length have not.

The first estimate is e_j = (2/8) · 64 ⟨f x_j y⟩. Let W run over the eight words, including the empty one, and let W·j be their product with squares removed. Since ⟨x_(W·j) y⟩ = E_(W·j)/2, this becomes

e_j = Σ_W E_(W·j).

No word has length one, so μ does not enter. The mirror half gives the same sum with a minus sign on the odd words:

e′_j = Σ_W (−1)^|W| E_(W·j).

The half-sum keeps the even words and the half-difference keeps the odd ones. Multiplying by one letter changes the length of a word by one, so even words lead to odd-order effects and odd words to even-order effects. For two of the factors, in full:

H_A = E_A + E_CDF + E_BEF + E_ABCDE
G_A = E_BD + E_CE + E_ABCF + E_ADEF
H_D = E_D + E_BCE + E_ACF + E_ABDEF
G_D = E_AB + E_EF + E_ACDE + E_BCDF

Orthogonality follows from the union of the halves. They are disjoint, because ABD is +1 in one and −1 in the other. The indicator of the 16 runs is

f + f′ = (1 + BCDE + ACDF + ABEF)/4.

The product of a main-effect column and a two-factor interaction column is a word of length three or one. The words in f + f′ have length zero or four. None match, so the inner product is zero. This completes the second derivation.

The two-factor parts of the half-differences are

A: BD + CE
B: AD + CF
C: AE + BF
D: AB + EF
E: AC + DF
F: BC + DE

If the four-factor interactions in G_j are zero or cancel, G_j gives the sum in its line. It does not split that sum into its two interactions.

A constant shift between the halves

Suppose a constant δ is added to every mirror reading. It changes e′_j by −(2/N) δ Σ_r x_rj, which is zero for a balanced column. Both H_j and G_j are unchanged.

A numerical check on a model

I use a model response without noise; all its parameters are assumed. The mean is μ = 200 nm. The main effects of A to F are 12, 5, −4, 1, 3 and −2 nm. The interactions are E_AB = 8 nm, E_CE = −3 nm and E_BEF = 2 nm, with all others zero. The mirror runs carry a shift δ = 10 nm.

Signs refer to the first half; the last column is the reading with all six reversed.

A B C D E F | first, nm | mirror, nm
− − − + + + | 199.0 | 222.0
+ − − − − + | 198.0 | 201.0
− + − − + − | 197.0 | 208.0
+ + − + − − | 214.0 | 201.0
− − + + − − | 194.0 | 227.0
+ − + − + − | 199.0 | 200.0
− + + − − + | 188.0 | 217.0
+ + + + + + | 211.0 | 204.0

For H₂ flow (D):
e_D = 9.0 nm, e′_D = -7.0 nm
H_D = 1.0 nm, G_D = 8.0 nm

The first eight runs report the sum of E_D and E_AB as if it were an effect of H₂ flow. The half-sum returns E_D, and the half-difference returns E_AB.

For wafer temperature (A):
e_A = 11.0 nm, e′_A = 17.0 nm
H_A = 14.0 nm, G_A = -3.0 nm

G_A returns E_CE. H_A is E_A + E_BEF: the foldover has removed the two-factor interaction and kept the three-factor one, as the list for H_A requires.

If the readings also had independent errors of equal standard deviation σ, each e_j would have variance 4σ²/N, and H_j and G_j would each have variance 2σ²/N. For N = 8 that is a standard deviation of σ/2. With an assumed σ of 2 nm it is 1.0 nm. The covariance of H_j and G_j is a quarter of the difference between the variances of e_j and e′_j, which is zero.

What each route assumes

Both routes assume two levels per factor, a mirror run for each original run with all signs reversed, and the same response function in both halves up to an additive constant. Neither assumes that high-order interactions vanish. That assumption enters when I read H_j as the main effect alone, or G_j as its two-factor part alone: the other interactions in that estimate must then be zero or cancel.

Derivation 1 needs no generators. Its orthogonality step and its even–odd split hold for any two-level first half. Balance is used to remove μ and δ, and mutual orthogonality of the main-effect columns to isolate E_j among the single-factor terms.

Derivation 2 assumes that the first half is a regular fraction, defined by products of factor columns. Here it uses the three generators D = AB, E = AC and F = BC. In return it names each interaction that stays with a given estimate.